\section*{Wafer Warming by Alumina Fluorination: Slow-Release Limit and First Correction}

\section{The decision and the statement}

A calculation of thermal atomic layer etching follows surface reactions whose rates depend on temperature. Before writing it, one must decide whether the heat of reaction has to be fed back into the wafer temperature. If the warming is negligible, both in one cycle and summed over the cycles, this heat can be left out and the surface equations need no heat equation on its account.

Consider the fluorination half-step on one flat face of a silicon wafer. Hydrogen fluoride converts a thin layer of alumina to aluminium fluoride, which a later ligand-exchange step removes. In steady cycling, the oxide converted per cycle equals the oxide removed per cycle, here a depth $d=0.5$ Å. The statement has two parts:
\begin{itemize}
\item The conversion releases less than 0.1 mJ/cm$^2$, provided the water formed leaves as vapour.
\item If all this heat stays in a wafer of thickness $L=775$ µm, at a temperature between 300 and 573 K, the mean temperature of the wafer rises by less than 1 mK.
\end{itemize}
The heat of ligand exchange, the heat of HF that adsorbs without reacting, and the heat of HF reacting with ligands left on the surface by the previous step are not part of this count. The temperature of the reacting face needs a further condition, on how fast the heat is released. That condition comes from the first correction to the slow-release limit.

\section{Heat released per unit area}

Write the reaction as Al$_2$O$_3$ + $a$ HF $\to$ $b$ AlF$_3$ + $c'$ H$_2$O. Aluminium balance gives $b=2$ and oxygen balance gives $c'=3$. Fluorine then requires $a=3b=6$, and hydrogen requires $a=2c'=6$, which agrees. Hence
\begin{equation}
\mathrm{Al_2O_3(s)+6\,HF(g)\to 2\,AlF_3(s)+3\,H_2O(g)} .
\end{equation}
At constant pressure, with gases arriving and leaving at the wafer temperature, the heat released is $-\Delta H$. Enthalpy is a function of state, so $\Delta H$ is the sum of the formation enthalpies of the products minus that of the reactants. Rough bulk values, rounded to 10 kJ/mol, are $-1680$ for Al$_2$O$_3$, $-270$ for HF, $-1510$ for AlF$_3$ and $-240$ for water vapour. Therefore
\begin{align}
\Delta H&=2(-1510)+3(-240)-(-1680)-6(-270)\nonumber\\
&=-3020-720+1680+1620=-440\ \mathrm{kJ/mol}.
\end{align}
This is a modest difference of large numbers, so the rounding matters. Each entry may be off by 5 kJ/mol, and in the worst case the errors add with the weights $2+3+1+6=12$. The released heat is then at most $440+60=500$ kJ/mol. Going from 298 K to 573 K shifts $\Delta H$ by about $+3$ kJ/mol, estimated from rough mean heat capacities. The sign is uncertain at this accuracy, but the shift is well inside the rounding, and one of this size in either direction leaves the bounds below intact.

A layer of depth $d$ and density $\rho_{\rm o}$ has mass $\rho_{\rm o}d$ per area. Dividing by the molar mass $M$ gives the amount per area, and multiplying by the molar heat gives
\begin{equation}
q=\frac{\rho_{\rm o}\,d}{M}\,|\Delta H| .
\end{equation}
For a film grown by atomic layer deposition, take $\rho_{\rm o}=3.0$ g/cm$^3$. With $d=0.5\times10^{-8}$ cm and $M=101.96$ g/mol,
\begin{align}
\frac{\rho_{\rm o}d}{M}&=\frac{3.0\times0.5\times10^{-8}}{101.96}
=1.47\times10^{-10}\ \mathrm{mol/cm^2},\\
q&=1.47\times10^{-10}\times4.40\times10^{5}\ \mathrm{J/cm^2}
=0.065\ \mathrm{mJ/cm^2}.
\end{align}
At this density and reaction heat, 0.1 mJ/cm$^2$ would be reached at a converted depth of 0.77 Å.

The bound must survive the uncertainty of the inputs. An amorphous oxide lies higher in enthalpy than the crystal and so releases more heat. With an assumed allowance of 50 kJ/mol on top of the rounding error, the film releases at most 0.081 mJ/cm$^2$. Fully dense crystalline alumina, at 4.0 g/cm$^3$, needs no such allowance but contains more oxide in the same depth. It gives 0.086 mJ/cm$^2$, and at most 0.098 mJ/cm$^2$ within the rounding. The bound therefore holds for dense oxide too, but with only 2\% to spare. The amount of dense oxide was tested by counting formula units in the corundum cell: the cell gives $1.176\times10^{14}$ per cm$^2$ and the density gives $1.181\times10^{14}$ per cm$^2$.

The vapour condition is needed. Near 300 K, condensing three moles of water adds roughly $3\times44=132$ kJ per mole of oxide. The central estimate for the film rises to 0.084 mJ/cm$^2$, and that for dense oxide rises to 0.112 mJ/cm$^2$, above the bound.

\section{Slow release: the leading term}

Let the wafer have density $\rho$, specific heat $c$ and thermal conductivity $k$, all constant over the tiny temperature change. Its heat capacity per area is $C=\rho cL$. If no heat leaves, energy conservation fixes the rise of the mean temperature:
\begin{equation}
\Delta T=\frac{q}{C}=\frac{q}{\rho cL}.
\end{equation}
For silicon at 573 K, take $\rho=2.33$ g/cm$^3$ and $c=0.85$ J/(g K). Then
\begin{align}
C&=2.33\times0.85\times0.0775=0.1535\ \mathrm{J/(cm^2\,K)},\\
\Delta T&=\frac{0.0647\times10^{-3}}{0.1535}\ \mathrm{K}=0.42\ \mathrm{mK}.
\end{align}
At 300 K the specific heat is lower, about 0.71 J/(g K), so the same heat warms the wafer more, by 0.50 mK. Combining this lower heat capacity with the largest heat found for water leaving as vapour, 0.098 mJ/cm$^2$, gives an upper bound of 0.77 mK. A Debye model with a characteristic temperature of 640 K gives 0.835 and 0.715 J/(g K) at the two temperatures, which supports the rough specific heats to within 2\%.

This result holds for the mean however the heat is released. It also describes the reacting face when the release is slow compared with heat diffusion through the wafer. The size of the departure follows from the heat equation.

\section{The first correction}

Let $x$ run from the reacting face, $x=0$, to the back, $x=L$, and let $\theta(x,t)$ be the temperature rise. The thermal resistance of the thin oxide film and of its interface with silicon is neglected, so the reacting face is taken to have the temperature of the silicon surface. Release the heat at a constant rate during a time $\tau$, so that the flux into the wafer is $F=q/\tau$. During the release,
\begin{equation}
\rho c\,\frac{\partial\theta}{\partial t}=k\frac{\partial^2\theta}{\partial x^2},\qquad
-k\,\theta_x(0,t)=F,\qquad \theta_x(L,t)=0,
\end{equation}
with $\theta(x,0)=0$. The subscript denotes a derivative. Split the solution into the rising mean, a fixed profile and a transient:
\begin{equation}
\theta=\frac{Ft}{C}+p(x)+w(x,t).
\end{equation}
The first term contributes $\rho cF/C=F/L$ to the left side of the heat equation. The profile must balance it, so $kp''=F/L$. Integrating once with $p'(L)=0$ gives $p'=F(x-L)/(kL)$, and this also satisfies $-kp'(0)=F$. Integrating again, and choosing the constant so that $p$ has zero mean,
\begin{equation}
p(x)=\frac{F}{2kL}\left[(L-x)^2-\frac{L^2}{3}\right],\qquad
p(0)=\frac{F}{2kL}\,\frac{2L^2}{3}=\frac{FL}{3k}.
\end{equation}
The constant is $L^2/3$ because that is the mean of $(L-x)^2$ over the thickness.

The transient obeys the heat equation with no flux at either face, and starts from $w(x,0)=-p(x)$. Its modes are $\cos(n\pi x/L)$, decaying as $e^{-n^2\pi^2\alpha t/L^2}$ with diffusivity $\alpha=k/(\rho c)$. The cosine coefficients $a_n$ of $p$ follow from two integrations by parts. The first has no boundary term, because the sine vanishes at both ends. In the second, $p'(L)=0$, and $p''$ is constant, so its integral against the cosine vanishes:
\begin{align}
\int_0^L p\cos\frac{n\pi x}{L}\,dx
&=-\frac{L}{n\pi}\int_0^L p'\sin\frac{n\pi x}{L}\,dx\nonumber\\
&=-\frac{L}{n\pi}\,\frac{L}{n\pi}\,p'(0)=\frac{L^2}{n^2\pi^2}\,\frac{F}{k}.
\end{align}
Multiplying by $2/L$ gives $a_n=2FL/(n^2\pi^2k)$. At the face, every cosine equals one.

Define the diffusion time $t_D=L^2/\alpha$ and the ratio $s=\tau/t_D$. Since $F=q/\tau$,
\begin{equation}
\frac{FL}{k}=\frac{q}{C}\,\frac{\rho cL^2}{k\tau}=\frac{\Delta T}{s}.
\end{equation}
The face temperature at the end of the release is therefore
\begin{equation}
\theta_{\rm f}=\Delta T\left\{1+\frac1s\left[\frac13-\frac{2}{\pi^2}
\sum_{n=1}^{\infty}\frac{e^{-n^2\pi^2s}}{n^2}\right]\right\}.
\label{face}
\end{equation}
For slow release, $s\gg1$, the sum is exponentially small:
\begin{equation}
\theta_{\rm f}=\Delta T\left(1+\frac{t_D}{3\tau}-r\right),\qquad
0<r\le\frac{e^{-\pi^2s}}{3s}.
\label{slow}
\end{equation}
The bound on $r$ follows by replacing each exponential by the largest, $e^{-\pi^2s}$, and using $\sum n^{-2}=\pi^2/6$. There is thus a single correction in powers of $1/s$, and the remainder lowers the temperature. Dropping $r$ errs on the safe side.

The correction has a simple meaning. Heat must flow from the face into the bulk, and this requires a temperature gradient. The factor $1/3$ appears because the flux falls linearly to zero at the back face as the heat is taken up along the way.

With $k=65$ W/(m K), the diffusivity is 0.328 cm$^2$/s and $t_D=18.3$ ms. For a release spread evenly over 1 s, the relative correction is $0.0183/3=0.6\%$, so the face is 2.6 µK above the mean. The slow-release limit is then an excellent description.

For $\tau=5$ ms, $s=0.273$ and the two-term formula gives $0.422\,(1+1.22)=0.94$ mK. The full series gives 0.915 mK. A finite-volume solution of the slab, used as a test, also gives 0.915 mK. The correction is now larger than the leading term, yet the two-term formula is only about 2\% high, because the remainder is controlled by $e^{-\pi^2s}$ and not by a further power of $1/s$.

The release time at which the face just reaches 1 mK follows from setting the two-term formula equal to $\theta_*=1$ mK:
\begin{equation}
\tau_*\simeq\frac{t_D}{3}\,\frac{\Delta T}{\theta_*-\Delta T}
=\frac{18.3}{3}\,\frac{0.422}{0.578}\ \mathrm{ms}=4.5\ \mathrm{ms}.
\end{equation}
The full series gives 4.2 ms. If the heat is instead the largest value for dense oxide, the mean rise at 573 K is $0.0981/0.1535=0.64$ mK, and the same formula gives about 11 ms. Both times are short compared with a dose of about one second.

\section{The opposite limit: sudden release}

When $\tau\ll t_D$, the heat does not reach the back face during the release, and the wafer acts as a half-space. A unit of heat per area deposited at the face at time zero spreads as
\begin{equation}
\theta_1(x,t)=\frac{1}{\rho c\sqrt{\pi\alpha t}}\,e^{-x^2/4\alpha t}.
\end{equation}
This solves the heat equation with no flux at $x=0$. Because $\int_0^\infty e^{-x^2/4\alpha t}dx=\sqrt{\pi\alpha t}$, it carries one unit of heat. At the face it equals $1/\sqrt{\pi k\rho c\,t}$. Adding the contributions of a constant flux $q/\tau$,
\begin{equation}
\theta_{\rm f}\simeq\frac{q}{\tau}\int_0^\tau\frac{du}{\sqrt{\pi k\rho c\,u}}
=\frac{2q}{\sqrt{\pi k\rho c\,\tau}}=\frac{2\,\Delta T}{\sqrt{\pi s}} .
\end{equation}
The last form uses $q=\Delta T\,\rho cL$ and $\sqrt{k\rho c\,\tau}=\rho cL\sqrt{s}$. The wafer thickness cancels, as it must for a half-space.

The supply of HF limits how sudden the release can be. For a gas of number density $N_g=P/(k_BT)$ and molecular mass $m$, the number striking unit area per unit time is
\begin{equation}
\Phi=N_g\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT}}\,e^{-mv^2/2k_BT}\,dv
=N_g\sqrt{\frac{k_BT}{2\pi m}}=\frac{P}{\sqrt{2\pi mk_BT}} ,
\end{equation}
since the integral of $v\,e^{-mv^2/2k_BT}$ is $k_BT/m$. At 0.1 Torr of HF and 573 K, $\Phi=3.28\times10^{19}$ cm$^{-2}$s$^{-1}$. The reaction consumes six HF per formula unit, or $5.32\times10^{14}$ cm$^{-2}$. If every arriving molecule reacted, the conversion would take 16 µs.

The silicon surface would then peak at 16 mK, although the mean rise would still be 0.42 mK. The thermal resistance of the oxide film makes the reacting face hotter still, by an amount that depends on its thickness. With an assumed film conductivity of 1.5 W/(m K) and an interface resistance of $0.5$ to $1\times10^{-8}$ m$^2$K/W, the addition is about 3\% for a 10 nm film and nearly 20\% for a 100 nm film. The claim of less than 1 mK thus fails for the face in this extreme case. The time of 16 µs is the shortest possible for HF gas without net flow towards the wafer, at this pressure and 573 K, not a prediction: it ignores the slowing of the reaction as fluoride covers the oxide. Colder gas at the same pressure would arrive faster, since $\Phi$ varies as $T^{-1/2}$.

The two approximations never cross, but they come close to each other for release times of several milliseconds. At $\tau=5$ ms, the half-space formula gives 0.91 mK and the two-term formula 0.94 mK, both close to the 0.915 mK of the full series.

\section{Uneven release}

At constant HF pressure, a self-limiting reaction slows down as the dose proceeds, so its heat is not released evenly. The condition can be restated for any history $F(t)$. Differentiating the face temperature for constant flux with respect to time, and dividing by that flux, gives the response to a unit pulse of heat:
\begin{equation}
g(u)=\frac1C\left[1+2\sum_{n=1}^{\infty}e^{-n^2\pi^2u/t_D}\right],\qquad
\theta(0,t)=\int_0^tF(t')\,g(t-t')\,dt'.
\end{equation}
The function $g$ is positive and decreases with $u$, so recent heat counts most. Suppose the total heat is $q$ and the flux never exceeds $F_{\max}$. The face temperature at a given instant is then largest if all the heat has arrived at the rate $F_{\max}$ immediately before it. This is the constant release already solved, with $\tau=q/F_{\max}$.

For the central estimate at 573 K, the face therefore stays below 1 mK if the heating rate never exceeds $q/(4.2\ \mathrm{ms})$, which is about 15 mW/cm$^2$. This replaces the assumption of constant release by a condition on the peak rate. A one-second dose alone does not guarantee it.

\section{Effects that compete with the reaction heat}

\textbf{Gas temperature.} Molecules striking a surface carry, on average, $k_BT$ in the motion normal to it, because fast molecules arrive more often, and $k_BT/2$ in each tangential direction. A linear molecule adds $k_BT$ of rotation; the vibration of HF is taken as frozen. The total is $3k_BT$. If molecules leave at the wafer temperature, a gas that differs from the wafer by $\delta T$ exchanges at most $3k_B\Phi\,\delta T$ per area and time, for a fixed arrival rate. With $\delta T=1$ K for 1 s,
\begin{equation}
3\times1.38\times10^{-23}\times3.28\times10^{19}\ \mathrm{J/cm^2}=1.36\ \mathrm{mJ/cm^2}.
\end{equation}
This is 21 times the reaction heat, and a carrier gas would add its own share. For the HF alone, the value is an upper limit when $\delta T$ refers to the gas far from the wafer, because collisions bring the gas near the wafer towards the wafer temperature. For the molecules that actually strike the wafer, and leave at its temperature, a mismatch of about 0.05 K kept up for 1 s is enough to match the reaction heat. The gas cannot keep up a mismatch by itself: a 10 cm column of HF at this pressure stores only about 0.0008 mJ/cm$^2$ per kelvin, and a flow of 100 sccm over a 300 mm wafer brings about 0.003 mJ/cm$^2$ per kelvin and second. A nearby wall can. With an assumed gas conductivity of 0.04 W/(m K), a wall 1 K off the wafer temperature passes about 0.3 mJ/cm$^2$ in 1 s across 1 cm, and about 0.04 mJ/cm$^2$ across 10 cm.

\textbf{Radiation.} With surroundings at temperature $T$ and emissivity $\epsilon$ on both faces, the net loss is $2\epsilon\sigma[(T+\theta)^4-T^4]\simeq8\epsilon\sigma T^3\theta$ for $\theta\ll T$. The excess decays with the time $t_r=C/(8\epsilon\sigma T^3)$, which is 26 s for $\epsilon=0.7$ at 573 K. The decay time varies as $1/\epsilon$, so a wafer that emits less, for example because it is partly transparent in the infrared, keeps its excess longer. Over a dose of 1 s, the loss is about 4\% of the excess for $\epsilon=0.7$ and about 5\% even for $\epsilon=1$, so isolation is a fair model for radiation.

Over many cycles it is not. Without any loss, 100 cycles would add up to 42 mK. If the cycle lasts a time $t_r$, each earlier contribution shrinks by $e^{-1}$ per cycle, and the excess just after a release tends to $\Delta T/(1-e^{-1})=0.67$ mK.

\textbf{Retained HF.} At an assumed adsorption energy of 0.7 eV, one retained molecule per nm$^2$ adds 0.011 mJ/cm$^2$. Added to the central estimate, 3.1 molecules per nm$^2$ would bring the total to 0.1 mJ/cm$^2$. The statement about conversion is unaffected, but a calorimeter would register both contributions.

\section{The real process and the decision}

The example lies in the regime of etching with HF and trimethylaluminium near 573 K. The depth per cycle, film density, pressure and dose time are rough typical values. A wafer that rests on a heated support is not isolated; contact with the support removes heat and lowers the warming from this source. Patterned wafers break the assumption of a flat face. If the exposed oxide area is a multiple $A$ of the wafer area, and each part loses 0.5 Å, the heat is multiplied by $A$. The central estimate then passes 0.1 mJ/cm$^2$ at $A\approx1.5$. It passes 1 mK at $A\approx2.4$ for a wafer at 573 K, and already at $A\approx2.0$ for one at 300 K, where the specific heat is lower. Coating both faces of a flat wafer corresponds to $A=2$ and gives 0.84 mK at 573 K, but 1.01 mK at 300 K, just above the bound.

For a rate proportional to $e^{-E/k_BT}$, a small warming changes the rate by the fraction $(E/k_BT)(\Delta T/T)$. Here $\Delta T/T=0.42\times10^{-3}/573=7\times10^{-7}$. Even a barrier of $20\,k_BT$ gives a change of only about $1.5\times10^{-5}$. With the same barrier, even the 42 mK from 100 cycles without loss would change the rate by only about 0.15\%. As far as the heat of fluorination is concerned, the surface equations for a flat wafer under the stated conditions can be solved at fixed temperature. A thermal model should first treat the temperatures of the surroundings and the contact with the support. A wall 1 K off the wafer temperature radiates $4\epsilon\sigma T^3\times1$ K, about 3 mJ/cm$^2$ per second to one face for $\epsilon=0.7$, and within a few centimetres it also outweighs the reaction heat by conduction through the gas. The heat of ligand exchange, left out here, needs its own estimate. So does the reaction of HF with methyl groups left by trimethylaluminium, which falls in the same half-step as the fluorination. Gas-phase molecular estimates for Al--CH$_3$ + HF $\to$ Al--F + CH$_4$ give roughly 160 to 200 kJ/mol, or about 0.03 mJ/cm$^2$ for one methyl per nm$^2$. A little over one methyl per nm$^2$ would take the central estimate for the whole HF dose past 0.1 mJ/cm$^2$. The numerical output lists the main inputs and intermediate values.

\section*{Table of computed values}
\begin{verbatim}
coefficients: Al2O3 -1, HF -6, AlF3 +2, H2O +3
formation enthalpies (kJ/mol): Al2O3 -1680, HF -270, AlF3 -1510, H2O -240
oxide depth per cycle: 0.5 angstrom
film density: 3.0 g/cm3
dense oxide density: 4.0 g/cm3
molar mass of Al2O3: 101.96 g/mol
reaction enthalpy: -440 kJ/mol
largest heat within rounding: 500 kJ/mol
enthalpy shift 298 to 573 K: 3.0 kJ/mol
amorphous allowance: 50 kJ/mol
heat of condensation of water: 44 kJ/mol
Al2O3 converted: 1.471e-10 mol/cm2
formula units converted: 8.86e+13 1/cm2
dense oxide, from density: 1.181e+14 1/cm2
dense oxide, from crystal cell: 1.176e+14 1/cm2
HEAT RELEASED, ALD film: 0.0647 mJ/cm2
upper bound, ALD film: 0.0809 mJ/cm2
heat, dense oxide: 0.0863 mJ/cm2
upper bound, dense oxide: 0.0981 mJ/cm2
ALD film, water condensed: 0.0841 mJ/cm2
dense oxide, water condensed: 0.1122 mJ/cm2
film depth giving 0.1 mJ/cm2: 0.77 angstrom
wafer thickness: 775 um
silicon density: 2.33 g/cm3
silicon specific heat, 573 K: 0.85 J/(g K)
Debye value, 573 K: 0.835 J/(g K)
silicon specific heat, 300 K: 0.71 J/(g K)
Debye value, 300 K: 0.715 J/(g K)
wafer heat capacity, 573 K: 0.1535 J/(cm2 K)
wafer heat capacity, 300 K: 0.1282 J/(cm2 K)
WARMING at 573 K: 0.422 mK
warming at 300 K: 0.505 mK
upper bound of warming, 300 K: 0.765 mK
both faces coated, 573 K: 0.843 mK
100 cycles, no heat loss: 42.2 mK
silicon conductivity, 573 K: 65 W/(m K)
thermal diffusivity: 0.328 cm2/s
diffusion time L^2/alpha: 18.3 ms
face above mean, 1 s release: 2.57 uK
face peak, 5 ms, series: 0.9152 mK
face peak, 5 ms, finite volume: 0.9152 mK
release time for 1 mK face peak: 4.16 ms
HF pressure: 0.1 Torr
HF arrival rate: 3.28e+19 1/(cm2 s)
HF consumed: 5.32e+14 1/cm2
shortest release time: 16.2 us
face peak at shortest release: 16.0 mK
gas heat, 1 K mismatch for 1 s: 1.36 mJ/cm2
that heat over reaction heat: 21 (ratio)
emissivity: 0.7 (none)
radiative cooling time: 25.7 s
adsorption energy of HF: 0.7 eV
heat of 1 retained HF per nm2: 0.0112 mJ/cm2
retained HF reaching 0.1 mJ/cm2: 3.1 1/nm2
\end{verbatim}
